# Effective resistivity of a metal line in a barrier-lined trench: a program that tests the result

```python
"""Effective resistivity of a metal line in a barrier-lined rectangular trench.

Result under test:
    rho_eff = (R/L) w h = rho_m w h / ((w - 2 t)(h - t))
w, h   : trench width and depth before deposition (nm)
t      : barrier thickness on both sidewalls and the bottom (nm)
rho_m  : resistivity of the metal in the line (nOhm m = Ohm nm)
rho_b  : barrier resistivity; infinite for a nonconducting barrier
R/L    : resistance per length far from the contacts (Ohm/nm)

The independent road is a three-dimensional finite-volume solution of current
conservation. Electrodes touch only part of each end face, and R/L is taken
from the difference between two line lengths.
"""
import numpy as np
import sympy as sp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def metal_area(w, h, t):
    return (w - 2 * t) * (h - t)


def resistivity_ratio(w, h, t):
    return w * h / metal_area(w, h, t)


def solved_resistance(w, h, t, length, rho_m, rho_b=np.inf, cell=2.0):
    """Resistance between partial end contacts, from the discrete potential."""
    nx, ny, nz = (int(round(size / cell)) for size in (w, h, length))
    x = (np.arange(nx) + 0.5) * cell
    y = (np.arange(ny) + 0.5) * cell
    is_metal = ((x > t) & (x < w - t))[:, None] & (y > t)[None, :]
    section = np.where(is_metal, 1 / rho_m, 1 / rho_b)
    sigma = np.repeat(section[:, :, None], nz, axis=2)
    active = sigma > 0
    count = int(active.sum())
    index = np.full(sigma.shape, -1)
    index[active] = np.arange(count)

    diagonal = np.zeros(count)
    rows, cols, values = [], [], []
    for axis in range(3):
        first = [slice(None)] * 3
        second = [slice(None)] * 3
        first[axis] = slice(None, -1)
        second[axis] = slice(1, None)
        first, second = tuple(first), tuple(second)
        joined = active[first] & active[second]
        i, j = index[first][joined], index[second][joined]
        s_i, s_j = sigma[first][joined], sigma[second][joined]
        link = cell * 2 * s_i * s_j / (s_i + s_j)
        np.add.at(diagonal, i, link)
        np.add.at(diagonal, j, link)
        rows += [i, j]
        cols += [j, i]
        values += [-link, -link]

    # Source and sink lie in diagonally opposite quadrants of the metal face.
    # Cells centred on a midline join neither, so a contact can cover less
    # than a quarter of the face.
    x_mid, y_mid = w / 2, (h + t) / 2
    source_face = is_metal & (x < x_mid)[:, None] & (y < y_mid)[None, :]
    sink_face = is_metal & (x > x_mid)[:, None] & (y > y_mid)[None, :]
    source = index[:, :, 0][source_face]
    sink = index[:, :, -1][sink_face]
    contact_link = 2 * cell / rho_m
    diagonal[source] += contact_link
    diagonal[sink] += contact_link
    right_side = np.zeros(count)
    right_side[source] = contact_link  # source at 1 V, sink at 0 V

    rows.append(np.arange(count))
    cols.append(np.arange(count))
    values.append(diagonal)
    matrix = coo_matrix(
        (np.concatenate(values), (np.concatenate(rows), np.concatenate(cols))),
        shape=(count, count)).tocsc()
    potential = spsolve(matrix, right_side, permc_spec="MMD_AT_PLUS_A")
    current_in = contact_link * np.sum(1 - potential[source])
    current_out = contact_link * np.sum(potential[sink])
    assert abs(current_in / current_out - 1) < 1e-8
    return 1 / current_in


short_line, long_line = 160.0, 240.0


def solved_slope(w, h, t, rho_m, rho_b=np.inf):
    r_short = solved_resistance(w, h, t, short_line, rho_m, rho_b)
    r_long = solved_resistance(w, h, t, long_line, rho_m, rho_b)
    return (r_long - r_short) / (long_line - short_line), r_short, r_long


# Worked example: round model parameters.
w, h, t = 20.0, 40.0, 2.0
rho_m, rho_b = 40.0, 2000.0
area_trench = w * h
area_metal = metal_area(w, h, t)
area_barrier = 2 * t * h + t * (w - 2 * t)
ratio = resistivity_ratio(w, h, t)
rho_eff = rho_m * ratio
per_length = rho_m / area_metal

# Nonconducting barrier: solved potential against the derived formula.
slope, r_short, r_long = solved_slope(w, h, t, rho_m)
rho_eff_solved = slope * area_trench
assert abs(rho_eff_solved / rho_eff - 1) < 1e-5
spreading = r_short - slope * short_line
assert spreading > 0

# A second trench shape with a thicker barrier.
w2, h2, t2 = 24.0, 28.0, 4.0
slope2, _, _ = solved_slope(w2, h2, t2, rho_m)
ratio2_solved = slope2 * w2 * h2 / rho_m
ratio2 = resistivity_ratio(w2, h2, t2)
assert abs(ratio2_solved / ratio2 - 1) < 1e-5

# Weakly conducting barrier: conductances of metal and barrier add.
q = rho_m * area_barrier / (rho_b * area_metal)
rho_eff_leaky = rho_eff / (1 + q)
slope_leaky, _, _ = solved_slope(w, h, t, rho_m, rho_b)
rho_eff_leaky_solved = slope_leaky * area_trench
assert abs(rho_eff_leaky_solved / rho_eff_leaky - 1) < 1e-5

# Thin-barrier coefficients against symbolic derivatives at t = 0.
ws, hs, ts = sp.symbols("w h t", positive=True)
ratio_symbolic = resistivity_ratio(ws, hs, ts)
first_derivative = sp.diff(ratio_symbolic, ts).subs(ts, 0)
second_derivative = sp.diff(ratio_symbolic, ts, 2).subs(ts, 0)
first_coefficient = 2 / ws + 1 / hs
second_coefficient = 4 / ws**2 + 2 / (ws * hs) + 1 / hs**2
assert sp.simplify(first_derivative - first_coefficient) == 0
assert sp.simplify(second_derivative / 2 - second_coefficient) == 0
numbers = {ws: w, hs: h}
linear = 1 + t * float(first_coefficient.subs(numbers))
quadratic = linear + t**2 * float(second_coefficient.subs(numbers))
assert linear < quadratic < ratio

# Shrinking trench at fixed barrier thickness and fixed h/w.
widths = [80.0, 40.0, 20.0, 10.0, 5.0]
shrink_ratios = [resistivity_ratio(v, 2 * v, t) for v in widths]
assert all(np.diff(shrink_ratios) > 0)

print(f"trench width w = {w:.0f} nm")
print(f"trench depth h = {h:.0f} nm")
print(f"barrier thickness t = {t:.0f} nm")
print(f"metal resistivity rho_m = {rho_m:.0f} nOhm m")
print(f"metal width w-2t = {w - 2 * t:.0f} nm")
print(f"metal height h-t = {h - t:.0f} nm")
print(f"trench area = {area_trench:.0f} nm^2")
print(f"metal area = {area_metal:.0f} nm^2")
print(f"barrier area = {area_barrier:.0f} nm^2")
print(f"three full strips t(w+2h) = {t * (w + 2 * h):.0f} nm^2")
print(f"metal share of trench area = {area_metal / area_trench:.4f}")
print(f"sidewall factor = {1 / (1 - 2 * t / w):.4f}")
print(f"bottom factor = {1 / (1 - t / h):.4f}")
print(f"rho_eff/rho_m = {ratio:.4f}")
print(f"rho_eff = {rho_eff:.3f} nOhm m")
print(f"rho_eff = {rho_eff / 10:.4f} microOhm cm")
print(f"R/L = {per_length:.5f} Ohm/nm")
print(f"R/L = {per_length * 1000:.2f} Ohm/micrometre")
print(f"linear estimate of ratio = {linear:.4f}")
print(f"quadratic estimate of ratio = {quadratic:.4f}")
print("grid solution, cell edge 2 nm, partial contacts:")
print(f"R of {short_line:.0f} nm line = {r_short:.4f} Ohm")
print(f"R of {long_line:.0f} nm line = {r_long:.4f} Ohm")
print(f"R/L from difference = {slope:.5f} Ohm/nm")
print(f"rho_eff from difference = {rho_eff_solved:.3f} nOhm m")
print(f"spreading resistance, both ends = {spreading:.4f} Ohm")
print(f"second trench w, h, t = {w2:.0f}, {h2:.0f}, {t2:.0f} nm")
print(f"second trench ratio, formula = {ratio2:.4f}")
print(f"second trench ratio, grid = {ratio2_solved:.4f}")
print(f"conducting barrier rho_b = {rho_b:.0f} nOhm m")
print(f"conductance ratio q = {q:.5f}")
print(f"rho_eff with this barrier, formula = {rho_eff_leaky:.3f} nOhm m")
print(f"rho_eff with this barrier, grid = {rho_eff_leaky_solved:.3f} nOhm m")
print("shrinking trench, h/w = 2, t = %.0f nm:" % t)
for width, value in zip(widths, shrink_ratios):
    print(f"w = {width:.0f} nm: rho_eff/rho_m = {value:.4f}")
print("checks complete")
```

Running it gives:

```
trench width w = 20 nm
trench depth h = 40 nm
barrier thickness t = 2 nm
metal resistivity rho_m = 40 nOhm m
metal width w-2t = 16 nm
metal height h-t = 38 nm
trench area = 800 nm^2
metal area = 608 nm^2
barrier area = 192 nm^2
three full strips t(w+2h) = 200 nm^2
metal share of trench area = 0.7600
sidewall factor = 1.2500
bottom factor = 1.0526
rho_eff/rho_m = 1.3158
rho_eff = 52.632 nOhm m
rho_eff = 5.2632 microOhm cm
R/L = 0.06579 Ohm/nm
R/L = 65.79 Ohm/micrometre
linear estimate of ratio = 1.2500
quadratic estimate of ratio = 1.3025
grid solution, cell edge 2 nm, partial contacts:
R of 160 nm line = 12.9951 Ohm
R of 240 nm line = 18.2583 Ohm
R/L from difference = 0.06579 Ohm/nm
rho_eff from difference = 52.632 nOhm m
spreading resistance, both ends = 2.4688 Ohm
second trench w, h, t = 24, 28, 4 nm
second trench ratio, formula = 1.7500
second trench ratio, grid = 1.7500
conducting barrier rho_b = 2000 nOhm m
conductance ratio q = 0.00632
rho_eff with this barrier, formula = 52.301 nOhm m
rho_eff with this barrier, grid = 52.301 nOhm m
shrinking trench, h/w = 2, t = 2 nm:
w = 80 nm: rho_eff/rho_m = 1.0660
w = 40 nm: rho_eff/rho_m = 1.1396
w = 20 nm: rho_eff/rho_m = 1.3158
w = 10 nm: rho_eff/rho_m = 1.8519
w = 5 nm: rho_eff/rho_m = 6.2500
checks complete
```
